# Several Photons per Electron in a Quantum Cascade Laser: a program that tests the result

```python
# RESULT UNDER TEST
# A quantum cascade laser of N stages in series makes, per electron passed,
#   N * eta_i * (1 - I_th/I)  photons   (this may be much larger than 1),
# while each stage takes the potential energy  e*V_s = h*nu + Delta  from the
# source, so that light + heat = current * voltage and the efficiency
#   P/(I V) = h*nu/(h*nu+Delta) * eta_i * a_m/(a_m+a_w) * (1 - I_th/I)
# does not depend on N for a given I_th/I.
# Symbols: u, l = upper and lower laser level, g = injector behind them;
#   tau_ul, tau_ug, tau_l = lifetimes for u->l, u->g, l->g without light;
#   Delta = energy from l down to g; g is level with u of the next stage;
#   a_m, a_w = mirror and waveguide loss; eta_i = tau_eff/(tau_eff+tau_l).
# Kinetics units: time in ps, electrons and photons in millions.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

q = const.e
kT = const.k * 300.0 / q                       # eV

# ---- round model parameters, regime of GaInAs/AlInAs lasers on InP ----
wavelength_um = 8.0
stages = 30
delta = 0.120                                  # eV
period_nm = 50.0
tau_ul, tau_ug, tau_l = 2.0, 3.0, 0.2          # ps
index = 3.2
length_cm, width_cm = 0.3, 10e-4
a_w = 4.0                                      # 1/cm
I_th, I_op = 0.5, 1.0                          # A
donors_cm2 = 1e11                              # per stage
dwell_first = 2.0                              # ps, time spent in injector

photon = const.h * const.c / (wavelength_um * 1e-6) / q      # eV
drop = photon + delta                                      # eV per stage
voltage = stages * drop
reflect = ((index - 1) / (index + 1)) ** 2
a_m = np.log(1 / reflect) / length_cm
speed = const.c * 100 / index * 1e-12                      # cm/ps
rate_m, rate_w = speed * a_m, speed * a_w                  # 1/ps
tau_p = 1 / (rate_m + rate_w)


def flow(current):
    """Electrons passed, in millions per ps, for a current in A."""
    return current / q * 1e-18


# ---- derived formulas ----
tau_u = 1 / (1 / tau_ul + 1 / tau_ug)
tau_eff = tau_u * (1 - tau_l / tau_ul)
eta_i = tau_eff / (tau_eff + tau_l)
out_fraction = a_m / (a_m + a_w)
inversion_th = tau_eff * flow(I_th)
coupling = 1 / (stages * tau_p * inversion_th)
slope = stages * eta_i * out_fraction * photon             # W/A
efficiency = photon / drop * eta_i * out_fraction * (1 - I_th / I_op)


def run(n, coup, current, dwell=dwell_first, bypass=0.0):
    """Integrate all n stages from an empty device; return the final ledger."""
    feed = flow(current)

    def rates(y):
        u, l, g = y[:-1].reshape(3, n)
        s = y[-1]
        inflow = np.concatenate(([feed], g[:-1] / dwell))
        net = coup * ((s + 1e-6) * u - s * l)  # 1e-6 million = one photon
        return u, l, g, s, inflow, net

    def derivative(t, y):
        u, l, g, s, inflow, net = rates(y)
        du = (1 - bypass) * inflow - u / tau_ul - u / tau_ug - net
        dl = bypass * inflow + u / tau_ul + net - l / tau_l
        dg = u / tau_ug + l / tau_l - g / dwell
        return np.concatenate((du, dl, dg, [net.sum() - s / tau_p]))

    sol = solve_ivp(derivative, (0, 4000.0), np.zeros(3 * n + 1),
                    method="LSODA", rtol=1e-8, atol=1e-9)
    assert sol.success
    y = sol.y[:, -1]
    assert np.max(np.abs(derivative(0, y))) < 1e-4 * feed
    u, l, g, s, inflow, net = rates(y)
    heat = np.sum((bypass * inflow + u / tau_ul) * photon
                  + u / tau_ug * (photon + delta) + l / tau_l * delta)
    # all energies below are in eV per electron passed
    return dict(made=net.sum() / feed, out=s * rate_m / feed,
                light=s * rate_m * photon / feed,
                absorbed=s * rate_w * photon / feed,
                heat=heat / feed, exit_ratio=g[-1] / dwell / feed,
                per_stage=net / feed, levels=np.mean(u + l))


# ---- test 1: series current, energy ledger, photons per electron ----
main = run(stages, coupling, I_op)
assert abs(main["exit_ratio"] - 1) < 1e-4
assert np.ptp(main["per_stage"]) < 1e-4
ledger = main["light"] + main["absorbed"] + main["heat"]
assert abs(ledger / voltage - 1) < 1e-4
made_formula = stages * eta_i * (1 - I_th / I_op)
assert abs(main["made"] / made_formula - 1) < 1e-3
assert 1 < main["made"] < voltage / photon
assert abs(main["light"] / voltage / efficiency - 1) < 1e-3

# ---- test 2: slope and threshold from simulated powers ----
I_low = 0.8
low = run(stages, coupling, I_low)
P_op, P_low = main["light"] * I_op, low["light"] * I_low   # W
slope_sim = (P_op - P_low) / (I_op - I_low)
threshold_sim = I_op - P_op / slope_sim
assert abs(slope_sim / slope - 1) < 1e-3
assert abs(threshold_sim / I_th - 1) < 1e-3
dark = run(stages, coupling, 0.4)
assert dark["light"] < 1e-5 * main["light"]

# ---- test 3: a third of the stages, three times the coupling of each ----
few = 10
short = run(few, coupling * stages / few, I_op)
eff_main = main["light"] / voltage
eff_short = short["light"] / (few * drop)
assert abs(short["made"] / main["made"] * stages / few - 1) < 1e-3
assert abs(eff_short / eff_main - 1) < 1e-3

# ---- test 4: no inversion for a stage drop below the photon energy ----
# This holds for the networks tested here, with each injector a single level.
# Random networks joining injector i, levels u and l, and next injector o.
# Forward and backward rates obey detailed balance at 300 K.
rng = np.random.default_rng(7)
draws = 40000
stage_drop = rng.uniform(0, 2 * photon, draws)
E_i, E_o = np.zeros(draws), -stage_drop
E_u = rng.uniform(-0.05, 0.05, draws)
E_l = E_u - photon
s_iu, s_il, s_ul, s_uo, s_lo = 10 ** rng.uniform(-4, 4, (5, draws))


def hop(strength, start, end):
    return strength * np.exp((start - end) / (2 * kT))


into_u = hop(s_iu, E_i, E_u) + hop(s_uo, E_o, E_u)
into_l = hop(s_il, E_i, E_l) + hop(s_lo, E_o, E_l)
u_to_l, l_to_u = hop(s_ul, E_u, E_l), hop(s_ul, E_l, E_u)
leave_u = hop(s_iu, E_u, E_i) + hop(s_uo, E_u, E_o) + u_to_l
leave_l = hop(s_il, E_l, E_i) + hop(s_lo, E_l, E_o) + l_to_u
ratio = (into_u * leave_l + l_to_u * into_l) / (
    into_l * leave_u + u_to_l * into_u)        # steady n_u/n_l
bound = np.exp((stage_drop - photon) / kT)
assert np.all(ratio <= bound * (1 + 1e-9))
assert np.max(ratio / bound) > 0.9             # the bound is nearly reached
cheap = stage_drop < photon
assert np.all(ratio[cheap] < 1) and np.any(ratio[~cheap] > 1)

# ---- sizes of neglected effects ----
area = length_cm * width_cm
donors = donors_cm2 * area * 1e-6              # millions per stage
dwell_neutral = (donors - main["levels"]) / flow(I_op)
assert dwell_neutral > 0
neutral = run(stages, coupling, I_op, dwell=dwell_neutral)
assert abs(neutral["light"] / main["light"] - 1) < 1e-3
bypass = 0.10
leaky = run(stages, coupling, I_op, bypass=bypass)
leaky_sum = leaky["light"] + leaky["absorbed"] + leaky["heat"]
assert abs(leaky_sum / voltage - 1) < 1e-4
backfill = donors * np.exp(-delta / kT)
backfill_rise = backfill / inversion_th
mass = 0.043
fermi = np.pi * const.hbar**2 * donors_cm2 * 1e4 / (mass * const.m_e) / q
R_series, R_thermal, T_scale = 0.5, 10.0, 170.0
P_cw = P_op
for _ in range(200):
    warming = R_thermal * (I_op * voltage - P_cw)
    I_th_cw = I_th * np.exp(warming / T_scale)
    P_cw = max(0.0, slope * (I_op - I_th_cw))

print(f"wavelength {wavelength_um:.1f} um, photon {photon:.4f} eV")
print(f"stages {stages}, Delta {delta:.3f} eV, period {period_nm:.0f} nm")
print(f"drop per stage {drop:.4f} eV, voltage {voltage:.3f} V")
print(f"field {drop / period_nm * 1e4:.1f} kV/cm")
print(f"tau_ul {tau_ul} ps, tau_ug {tau_ug} ps, tau_l {tau_l} ps")
print(f"tau_u {tau_u:.3f} ps, tau_eff {tau_eff:.3f} ps, eta_i {eta_i:.4f}")
print(f"ridge {length_cm * 10:.0f} mm x {width_cm * 1e4:.0f} um, "
      f"index {index}, reflectivity {reflect:.3f}")
print(f"a_m {a_m:.2f} /cm, a_w {a_w:.2f} /cm, out fraction "
      f"{out_fraction:.4f}")
print(f"photon lifetime {tau_p:.2f} ps")
print(f"threshold {I_th:.2f} A, operating current {I_op:.2f} A")
print(f"threshold inversion {inversion_th:.3f} million per stage")
print("-- simulated device at the operating current --")
print(f"current out / current in {main['exit_ratio']:.6f}")
print(f"photons made per electron {main['made']:.3f}")
print(f"  formula {made_formula:.3f}")
print(f"photons made per electron per stage {main['made'] / stages:.4f}")
print(f"photons leaving per electron {main['out']:.3f}")
print(f"energy limit V/photon {voltage / photon:.2f} photons per electron")
print(f"light out {main['light']:.4f} eV per electron")
print(f"light absorbed {main['absorbed']:.4f} eV per electron")
print(f"heat from transitions {main['heat']:.4f} eV per electron")
print(f"sum {ledger:.4f} eV per electron")
print(f"electrical power {I_op * voltage:.3f} W, optical {P_op:.3f} W")
print(f"efficiency {100 * eff_main:.2f} %, formula {100 * efficiency:.2f} %")
print(f"optical power at {I_low:.1f} A: {P_low:.3f} W")
print(f"slope simulated {slope_sim:.4f} W/A, formula {slope:.4f} W/A")
print(f"threshold from simulated powers {threshold_sim:.4f} A")
print(f"-- {few} stages, same current and threshold --")
print(f"photons made per electron {short['made']:.3f}")
print(f"voltage {few * drop:.3f} V, efficiency {100 * eff_short:.2f} %")
print("-- random networks at 300 K --")
print(f"kT {kT:.5f} eV, networks {draws}, drop < photon {cheap.sum()}")
print(f"largest n_u/n_l for drop < photon {ratio[cheap].max():.4f}")
print(f"inverted networks, drop > photon {np.sum(ratio[~cheap] > 1)}")
print(f"largest ratio/bound {np.max(ratio / bound):.6f}")
print("-- neglected effects, each taken alone --")
print(f"bypass {100 * bypass:.0f} %: photons made per electron "
      f"{leaky['made']:.3f}, optical {leaky['light'] * I_op:.3f} W")
print(f"donors {donors_cm2:.1e} /cm2, room-temperature backfilling estimate, all electrons in injector: threshold rise "
      f"{100 * backfill_rise:.1f} %")
print(f"mass {mass} m_e, Fermi energy at T=0 {1000 * fermi:.2f} meV")
print(f"neutral dwell {dwell_neutral:.2f} ps (first {dwell_first:.2f} ps), "
      f"optical {neutral['light'] * I_op:.3f} W")
print(f"series {R_series} ohm adds {R_series * I_op:.2f} V, "
      f"efficiency {100 * P_op / I_op / (voltage + R_series * I_op):.2f} %")
print(f"thermal resistance {R_thermal:.0f} K/W, T scale {T_scale:.0f} K")
print(f"continuous: warming {warming:.1f} K, threshold {I_th_cw:.3f} A")
print(f"continuous: optical {P_cw:.3f} W")
print("PASS")
```

It prints:

```
wavelength 8.0 um, photon 0.1550 eV
stages 30, Delta 0.120 eV, period 50 nm
drop per stage 0.2750 eV, voltage 8.249 V
field 55.0 kV/cm
tau_ul 2.0 ps, tau_ug 3.0 ps, tau_l 0.2 ps
tau_u 1.200 ps, tau_eff 1.080 ps, eta_i 0.8438
ridge 3 mm x 10 um, index 3.2, reflectivity 0.274
a_m 4.31 /cm, a_w 4.00 /cm, out fraction 0.5187
photon lifetime 12.84 ps
threshold 0.50 A, operating current 1.00 A
threshold inversion 3.370 million per stage
-- simulated device at the operating current --
current out / current in 1.000000
photons made per electron 12.656
  formula 12.656
photons made per electron per stage 0.4219
photons leaving per electron 6.565
energy limit V/photon 53.23 photons per electron
light out 1.0174 eV per electron
light absorbed 0.9441 eV per electron
heat from transitions 6.2879 eV per electron
sum 8.2494 eV per electron
electrical power 8.249 W, optical 1.017 W
efficiency 12.33 %, formula 12.33 %
optical power at 0.8 A: 0.610 W
slope simulated 2.0348 W/A, formula 2.0348 W/A
threshold from simulated powers 0.5000 A
-- 10 stages, same current and threshold --
photons made per electron 4.219
voltage 2.750 V, efficiency 12.33 %
-- random networks at 300 K --
kT 0.02585 eV, networks 40000, drop < photon 19888
largest n_u/n_l for drop < photon 0.9586
inverted networks, drop > photon 1554
largest ratio/bound 0.999997
-- neglected effects, each taken alone --
bypass 10 %: photons made per electron 9.656, optical 0.776 W
donors 1.0e+11 /cm2, room-temperature backfilling estimate, all electrons in injector: threshold rise 8.6 %
mass 0.043 m_e, Fermi energy at T=0 5.57 meV
neutral dwell 3.96 ps (first 2.00 ps), optical 1.017 W
series 0.5 ohm adds 0.50 V, efficiency 11.63 %
thermal resistance 10 K/W, T scale 170 K
continuous: warming 78.3 K, threshold 0.792 A
continuous: optical 0.423 W
PASS
```
